# Gradient stiffness and switching barrier from a quartic Landau wall

## Problem

A ferroelectric hafnia film contains a flat wall between two domains of opposite polarization. The polarization \(P\) lies parallel to the wall plane and varies only along the wall normal \(x\). It therefore has no divergence, and the wall carries no bound charge. The energy density is

\[
f(P)+\frac{\kappa}{2}\left(\frac{dP}{dx}\right)^2,\qquad
f(P)=-\frac{\alpha}{2}P^2+\frac{\beta}{4}P^4,\qquad \alpha,\beta,\kappa>0 .
\]

Three data are given:

- wall energy per area, \(\sigma=100\ \mathrm{mJ/m^2}\);
- saturation polarization, \(P_0=25\ \mathrm{\mu C/cm^2}=0.25\ \mathrm{C/m^2}\);
- width \(w=0.50\ \mathrm{nm}\), defined by the profile \(P=P_0\tanh(x/w)\).

The wall energy is the excess over a uniform domain. All data belong to one temperature and one mechanical state, with elastic effects absorbed in the coefficients.

Find the gradient stiffness \(\kappa\) and the uniform switching barrier \(U=f(0)-f(P_0)\). The latter is the energy per volume needed to take the whole material through \(P=0\) at zero internal field.

## First estimate by scaling

Inside the wall the polarization changes by about \(P_0\) over a distance \(w\), so the gradient energy density is of order \(\kappa P_0^2/w^2\). Multiplying by the thickness \(w\) gives an energy per area \(\kappa P_0^2/w\). If this is comparable with \(\sigma\),

\[
\kappa\sim\frac{\sigma w}{P_0^2}
=\frac{0.100\times0.50\times10^{-9}}{0.25^2}
=8\times10^{-10}\ \mathrm{J\,m^3/C^2}.
\]

The middle of the wall also sits near \(P=0\), at a local cost of about \(U\) per volume. Hence \(Uw\sim\sigma\), and

\[
U\sim\frac{\sigma}{w}=\frac{0.100}{0.50\times10^{-9}}
=2\times10^{8}\ \mathrm{J/m^3}.
\]

These estimates fix the dependence on the data but not the numerical factors.

## Exact solution within the model

**The uniform states.** Setting \(df/dP=-\alpha P+\beta P^3=0\) with \(P\ne0\) gives \(P_0^2=\alpha/\beta\). Since \(\beta P_0^4=\alpha P_0^2\),

\[
f(P_0)=-\frac{\alpha P_0^2}{2}+\frac{\alpha P_0^2}{4}
=-\frac{\alpha P_0^2}{4},
\qquad
U=\frac{\alpha P_0^2}{4}=\frac{\beta P_0^4}{4}.
\]

Using \(\alpha=\beta P_0^2\), the local excess energy becomes a perfect square:

\[
f(P)-f(P_0)=\frac{\beta}{4}\left(P^4-2P_0^2P^2+P_0^4\right)
=U\left(1-\frac{P^2}{P_0^2}\right)^2 .
\]

**The profile.** Minimizing the total energy with respect to \(P(x)\) gives the Euler–Lagrange equation

\[
\kappa\frac{d^2P}{dx^2}=\frac{df}{dP}.
\]

Multiplication by \(dP/dx\) turns both sides into derivatives:

\[
\frac{d}{dx}\left[\frac{\kappa}{2}\left(\frac{dP}{dx}\right)^2-f(P)\right]=0 .
\]

The bracket is constant. Far from the wall \(dP/dx=0\) and \(P=\pm P_0\), so the constant is \(-f(P_0)\). Therefore

\[
\frac{\kappa}{2}\left(\frac{dP}{dx}\right)^2=f(P)-f(P_0).
\]

The gradient and local energy densities are equal at each point. For a wall rising from \(-P_0\) to \(P_0\) we take the positive root:

\[
\frac{dP}{dx}=\sqrt{\frac{2U}{\kappa}}\left(1-\frac{P^2}{P_0^2}\right).
\]

Separating variables and placing \(P=0\) at \(x=0\),

\[
P_0\,\operatorname{artanh}\frac{P}{P_0}=\sqrt{\frac{2U}{\kappa}}\,x .
\]

This is \(P=P_0\tanh(x/w)\), with

\[
w=P_0\sqrt{\frac{\kappa}{2U}},
\qquad\text{or}\qquad
U=\frac{\kappa P_0^2}{2w^2}.
\]

**The energy.** Because the two energy densities are equal, their sum is twice the gradient part:

\[
\sigma=\int_{-\infty}^{\infty}\kappa\left(\frac{dP}{dx}\right)^2dx
=\frac{\kappa P_0^2}{w^2}\int_{-\infty}^{\infty}
\operatorname{sech}^4\frac{x}{w}\,dx .
\]

Put \(s=\tanh(x/w)\). Then \(dx=w\,ds/(1-s^2)\) and \(\operatorname{sech}^4(x/w)=(1-s^2)^2\), so the integral is

\[
w\int_{-1}^{1}(1-s^2)\,ds=\frac{4w}{3}.
\]

Thus \(\sigma=4\kappa P_0^2/(3w)\). Solving for \(\kappa\), and inserting it in the relation for \(U\), gives

\[
\boxed{\kappa=\frac{3\sigma w}{4P_0^2}},
\qquad
\boxed{U=\frac{P_0^2}{2w^2}\,\frac{3\sigma w}{4P_0^2}
=\frac{3\sigma}{8w}} .
\]

The saturation polarization cancels from \(U\). The remaining coefficients follow from \(\alpha=4U/P_0^2\) and \(\beta=\alpha/P_0^2\).

**The numbers.**

\[
\kappa=\frac{3\times0.100\times0.50\times10^{-9}}{4\times0.25^2}
=6.0\times10^{-10}\ \mathrm{J\,m^3/C^2},
\]

\[
U=\frac{3\times0.100}{8\times0.50\times10^{-9}}
=7.5\times10^7\ \mathrm{J/m^3}
=468\ \mathrm{meV/nm^3}.
\]

The coefficients are \(\alpha=4.8\times10^9\ \mathrm{J\,m/C^2}\) and \(\beta=7.68\times10^{10}\ \mathrm{J\,m^5/C^4}\). Numerical relaxation of a wall with these coefficients returns \(\sigma=100.0\ \mathrm{mJ/m^2}\) and \(w=0.500\ \mathrm{nm}\).

## Comparison of the two

The scaling estimate of \(\kappa\) is too large by \(4/3\), and that of \(U\) by \(8/3\). The factors can be traced. Local energy supplies half of \(\sigma\), and its effective thickness is \(4w/3\):

\[
\frac{\sigma}{2}=U\,\frac{4w}{3}.
\]

The estimate assigned all of \(\sigma\) to this part and used the thickness \(w\). For the stiffness, the corresponding balance is

\[
\frac{\sigma}{2}=\frac{\kappa P_0^2}{2w^2}\,\frac{4w}{3}.
\]

Here the two factors of one half cancel, leaving only the thickness correction.

The width enters the two answers in opposite ways. At fixed \(\sigma\) and \(P_0\), a wider wall implies a stiffer material with a lower barrier. For small errors, differentiating the logarithms gives

\[
\frac{\delta\kappa}{\kappa}=\frac{\delta\sigma}{\sigma}
+\frac{\delta w}{w}-2\frac{\delta P_0}{P_0},
\qquad
\frac{\delta U}{U}=\frac{\delta\sigma}{\sigma}-\frac{\delta w}{w}.
\]

The definition of width therefore matters. The slope \(dP/dx\) is proportional to \(\operatorname{sech}^2(x/w)\) and falls to half its maximum when \(\cosh(x/w)=\sqrt2\). Its full width at half maximum is \(2\operatorname{arcosh}(\sqrt2)\,w=1.763w\), here \(0.88\ \mathrm{nm}\). Entering that value as \(w\) would give \(U=4.3\times10^7\ \mathrm{J/m^3}\) and \(\kappa=1.06\times10^{-9}\ \mathrm{J\,m^3/C^2}\).

A limiting case checks the powers. Let \(\alpha\to0\) at fixed \(\beta\) and \(\kappa\), as near a continuous transition in mean-field theory. Then \(P_0\propto\alpha^{1/2}\) and \(U\propto\alpha P_0^2\propto\alpha^2\). The width obeys \(w\propto P_0U^{-1/2}\propto\alpha^{-1/2}\), and \(\sigma\propto P_0^2/w\propto\alpha^{3/2}\). Consequently \(\sigma/w\propto\alpha^2\), as the formula for \(U\) requires.

## Where the inversion can fail

**Lattice.** The continuum description needs \(w\) to be large compared with the lattice spacing, but here \(w\) equals an assumed spacing \(a=0.50\ \mathrm{nm}\). To size the error, replace the continuum by a chain with one polarization \(P_n\) per spacing and energy per area

\[
\sum_n\left[a f(P_n)+\frac{\kappa}{2a}(P_{n+1}-P_n)^2\right].
\]

Choose its coefficients so that a wall centred between sites has the given \(P_0\), \(\sigma\) and fitted tanh width. Its barrier is then 0.91 times the continuum result, and its stiffness 1.19 times. Centring the wall on a site raises its energy by 1.4%.

For \(w=0.25\ \mathrm{nm}\), with \(\sigma\), \(P_0\) and \(a\) unchanged, the barrier and stiffness ratios are 0.87 and 1.69, and the energy difference between the two positions is 22%. The wall energy then depends appreciably on position, which the continuum model cannot describe. At \(w=8a\) the barrier ratio is 0.999.

**Well shape.** Three numbers determine three coefficients, so they cannot by themselves test whether the well is quartic; the detailed shape of a measured or calculated profile could, if it is known accurately enough. Consider a sixth-order well with excess energy \(U(1-p^2)^2(1+p^2)\), where \(p=P/P_0\). Its wall is not exactly a tanh, though it departs from the best-fitting one by only about 2% of \(P_0\) at most. Take \(w\) from a least-squares tanh fit to the numerically relaxed profile. Applying the quartic inversion with that width and the wall's energy gives a barrier 20% above the true one. If the width is taken instead from the slope at the wall centre, \(w=P_0/(dP/dx)_{x=0}\), the excess is 9%, so the error depends on how the width is measured as well as on the well.

**Electrodes.** The barrier \(U\) refers to zero internal field. Suppose the film, of thickness \(t\), is in series with a dielectric layer of thickness \(d\) and relative permittivity \(\varepsilon\), between short-circuited electrodes. The fields obey

\[
E_{\rm f}t+E_{\rm d}d=0,\qquad
\varepsilon_0E_{\rm f}+P=\varepsilon_0\varepsilon E_{\rm d}.
\]

The first equation gives \(E_{\rm d}=-E_{\rm f}t/d\). Substitution in the second yields

\[
E_{\rm f}=-cP,\qquad
c=\frac{d}{\varepsilon_0(\varepsilon t+d)} .
\]

The equilibrium condition \(-\alpha P+\beta P^3=E_{\rm f}\) becomes \(-(\alpha-c)P+\beta P^3=0\). Thus \(\alpha\) is replaced by \(\alpha-c\). Since \(U=\alpha^2/(4\beta)\), the barrier becomes \(U(1-c/\alpha)^2\) for \(c<\alpha\). With \(t=10\ \mathrm{nm}\), \(d=0.5\ \mathrm{nm}\) and \(\varepsilon=20\), \(c/\alpha=0.059\), and the barrier falls by 11% to \(6.6\times10^7\ \mathrm{J/m^3}\). This assumes ideal insulators with no free charge at their interface. In the polarized state the layer would then carry a field \(cPt/d\) of about 14 MV/cm, well above what insulators of such permittivity usually withstand. In a real stack, leakage or trapped charge would screen part of the polarization, so the 11% illustrates the formula and does not predict the behaviour of a device.

## What the barrier means for a device

For a quartic well, \(U\) and \(P_0\) together also set a coercive field for uniform reversal. The well shape matters here too: with the same \(U\) and \(P_0\), the sixth-order well above would give a field 15% higher. Starting in the state \(-P_0\), a rising field \(E=-\alpha P+\beta P^3\) removes the local minimum when \(dE/dP=0\), at \(P=-P_0/\sqrt3\). Then

\[
E_{\rm c}=\frac{\alpha P_0}{\sqrt3}\left(1-\frac13\right)
=\frac{2\alpha P_0}{3\sqrt3}
=\frac{\sigma}{\sqrt3\,wP_0}
=4.6\ \mathrm{MV/cm},
\]

where \(\alpha=3\sigma/(2wP_0^2)\) was used.

A reversed domain can instead start small. For a cylinder of radius \(r\) through the film, with a thin wall of the same \(\sigma\) in every direction, the energy in a favourable field \(E\) is

\[
G(r)=2\pi rt\sigma-2P_0E\,\pi r^2t .
\]

Its maximum is at \(r^*=\sigma/(2P_0E)\), where \(G^*=\pi t\sigma^2/(2P_0E)\). At \(1\ \mathrm{MV/cm}\) and \(t=10\ \mathrm{nm}\), \(r^*=2.0\ \mathrm{nm}\) and \(G^*=39\ \mathrm{eV}\). Uniform reversal of a 10 nm cube at the same field costs 322 eV. At this field the difference comes almost entirely from volume: uniform reversal of the nucleus's own volume, \(\pi r^{*2}t=126\ \mathrm{nm^3}\), would cost about 40 eV, nearly the same as \(G^*\). The near equality is particular to this field. At 0.5 MV/cm the critical nucleus costs 78 eV, while uniform reversal of its larger volume would cost 197 eV. Even at 1 MV/cm the nucleation barrier is about \(1500\,kT\) at 300 K. This idealized nucleus therefore does not account for thermally activated switching at that field; easier nucleation at defects or interfaces is a plausible explanation, not calculated here.

For comparison with real hafnia films, a polarization of tens of \(\mathrm{\mu C/cm^2}\) is typical, while coercive fields are roughly 1–2 MV/cm and breakdown occurs at a few MV/cm. The uniform coercive field found here is thus roughly two to five times the usual switching field and comparable with breakdown. Real films break the assumption of uniform reversal, so \(U\) should not be used as their switching activation energy. The model also treats polarization as the only order parameter. In hafnia other lattice distortions can change along with it, and a wall and a uniform reversal need not pass through the same intermediate states; wall data alone then do not fix the uniform barrier. The chosen wall is also diffuse for hafnia: many calculated walls are nearly atomically sharp. For those the continuum inversion should not be used. In the chain above, a fitted width of 0.10 nm, or \(0.2a\), gives a barrier 5.0 times the continuum result and a stiffness 3.4 times, so the error in the barrier has changed sign and become the larger of the two.

## Calculated quantities

```
Test inversion, largest relative error: 4.2e-05
Input wall energy sigma: 100 mJ/m^2
Input tanh width w: 0.50 nm
Input saturation polarization P0: 25 uC/cm^2
Gradient stiffness kappa: 6.000e-10 J m^3/C^2
Uniform barrier U: 7.500e+07 J/m^3
Uniform barrier U: 468.1 meV/nm^3
Coefficient alpha: 4.800e+09 J m/C^2
Coefficient beta: 7.680e+10 J m^5/C^4
Wall energy recovered numerically: 99.999 mJ/m^2
Width recovered numerically: 0.5000 nm
Uniform coercive field: 4.62 MV/cm
Rough breakdown field assumed: 4 MV/cm
Slope FWHM divided by w: 1.7627
Slope FWHM of this wall: 0.881 nm
U if FWHM is misread as w: 4.255e+07 J/m^3
kappa if FWHM is misread as w: 1.058e-09 J m^3/C^2
Lattice spacing assumed: 0.50 nm
Chain/continuum barrier, w=0.50 nm: 0.9065
Chain/continuum stiffness, w=0.50 nm: 1.1868
Site minus bond wall energy, w=0.50 nm: 1.363 %
Continuum barrier, w=0.25 nm: 1.500e+08 J/m^3
Chain/continuum barrier, w=0.25 nm: 0.8719
Chain/continuum stiffness, w=0.25 nm: 1.6939
Site minus bond wall energy, w=0.25 nm: 22.04 %
Chain/continuum barrier, w=8 spacings: 0.99909
Sixth-order well, inferred/true barrier: 1.1953
Film thickness: 10 nm
Series layer thickness: 0.5 nm
Series layer relative permittivity: 20
Depolarizing coefficient c/alpha: 0.0587
Barrier with series layer: 6.646e+07 J/m^3
Barrier with layer / U: 0.8861
Applied field for nucleation: 1.0 MV/cm
Critical nucleus radius: 2.00 nm
Nucleation barrier: 39.2 eV
Nucleation barrier / kT: 1517
Uniform barrier at that field: 5.159e+07 J/m^3
Same, 10 nm cube: 322 eV
Zero-field barrier, 10 nm cube: 468 eV
Cell volume assumed: 0.13 nm^3
Zero-field barrier per cell: 60.9 meV
Temperature: 300 K
Thermal energy kT: 25.9 meV
```
